# Cancellation of Secular Divergences in the Third-Order Response: the Orr–Ward Formula: a numerical check

```python
# RESULT UNDER TEST: the third-order sum over states, ground state included,
# has secular poles that cancel over the 24 orderings and leave the Orr-Ward form
#   gamma = ladder sum over excited states + (negative) renormalization sum,
# which vanishes for a harmonic oscillator with a linear dipole.
# Symbols: gaps = excitation energies (gaps[0] = 0, ground state),
# ops = four dipole operators, the first one observed; freqs = three photon
# energies; f = [-(sum of freqs), *freqs].  mu3 = (1/6) * sum gamma E E E.
# Model units: eV, angstrom, charge e; gamma in e A^4/V^3.
from itertools import permutations, product
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp

ORDERS = list(permutations(range(4)))


def unrestricted_terms(ops, gaps, freqs):
    """All 24 orderings, every intermediate state (also the ground state)."""
    f = [-sum(freqs), *freqs]
    out = []
    for i, j, k, l in ORDERS:
        v = ops[l][:, 0] / (gaps - f[l])
        v = (ops[k] @ v) / (gaps - f[k] - f[l])
        v = (ops[j] @ v) / (gaps + f[i])
        out.append(ops[i][0] @ v)
    return np.array(out)


def fluctuation_blocks(ops):
    bar = [op - op[0, 0] * np.eye(len(op)) for op in ops]
    return ([b[0, 1:] for b in bar], [b[1:, 0] for b in bar],
            [b[1:, 1:] for b in bar])


def orr_ward(ops, gaps, freqs):
    """Ladder part and renormalization part, excited states only."""
    f = [-sum(freqs), *freqs]
    row, col, block = fluctuation_blocks(ops)
    e = gaps[1:]
    ladder, renorm = 0.0, 0.0
    for i, j, k, l in ORDERS:
        v = col[l] / (e - f[l])
        v = (block[k] @ v) / (e - f[k] - f[l])
        v = (block[j] @ v) / (e + f[i])
        ladder = ladder + row[i] @ v
        first = np.sum(row[i] * col[j] / (e + f[i]))
        second = np.sum(row[k] * col[l] / ((e - f[l]) * (e + f[k])))
        renorm = renorm - first * second
    return ladder, renorm


def middle_ground_terms(ops, gaps, freqs):
    """Orderings with the ground state in the middle: simple secular poles."""
    f = [-sum(freqs), *freqs]
    row, col, _ = fluctuation_blocks(ops)
    e = gaps[1:]
    return np.array([np.sum(row[i] * col[j] / (e + f[i])) / (f[i] + f[j])
                     * np.sum(row[k] * col[l] / (e - f[l]))
                     for i, j, k, l in ORDERS])


# --- pole cancellation of two paired orderings, symbolically
a, b, s = sp.symbols("a b s")
paired = (1 / (a * b) - 1 / ((a - s) * (b - s))) / s
regular = -1 / (a * b * (b - s)) - 1 / (a * (a - s) * (b - s))
assert sp.simplify(paired - regular) == 0

# --- harmonic oscillator: exact polynomial identity for all frequencies
ring_, W, r1, r2, r3 = sp.ring("W r1 r2 r3", sp.QQ)
rf = [-(r1 + r2 + r3), r1, r2, r3]
factors = {}
for i in range(4):
    factors["plus", i] = W + rf[i]
    factors["minus", i] = W - rf[i]
    for j in range(i):
        factors["pair", frozenset((i, j))] = 2 * W + rf[i] + rf[j]


def cofactor(used):
    result = ring_.one
    for key, factor in factors.items():
        if key not in used:
            result = result * factor
    return result


numerator = ring_.zero
ladder_numerator = ring_.zero
for i, j, k, l in ORDERS:
    up = cofactor({("plus", i), ("pair", frozenset((i, j))), ("minus", l)})
    down = cofactor({("plus", i), ("minus", l), ("plus", k)})
    ladder_numerator = ladder_numerator + 2 * up
    numerator = numerator + 2 * up - down
assert ladder_numerator != 0 and numerator == 0

# --- four-level system with complex dipoles: tensor form, generic frequencies
rng = np.random.default_rng(7)


def random_dipole():
    m = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
    return 0.25 * (m + m.conj().T)


levels = np.array([0.0, 1.0, 1.7, 2.6])
four_ops = [random_dipole() for _ in range(4)]
generic = (0.23, 0.31, -0.12)
full_sum = unrestricted_terms(four_ops, levels, generic).sum()
assert abs(full_sum - sum(orr_ward(four_ops, levels, generic))) \
    < 1e-9 * max(1, abs(full_sum))

# --- time-dependent Schroedinger equation, order by order, two colours
dip = random_dipole()
eta, w_a, w_b, phase = 0.15, 0.37, 0.61, 0.4


def field(t):
    return np.exp(eta * t) * (np.cos(w_a * t) + 0.7 * np.cos(w_b * t - phase))


ground = np.array([1, 0, 0, 0], complex)


def hierarchy(t, y):
    c = y.reshape(3, 4)
    lower = np.vstack([ground, c[:2]])
    return (-1j * (c * levels - field(t) * (lower @ dip.T))).ravel()


sol = solve_ivp(hierarchy, (-160.0, 0.0), np.zeros(12, complex),
                method="DOP853", rtol=1e-10, atol=1e-12)
c1, c2, c3 = sol.y[:, -1].reshape(3, 4)
mu3_time = 2 * np.real(ground.conj() @ dip @ c3 + c1.conj() @ dip @ c2)
waves = [(w_a, 0.5), (-w_a, 0.5), (w_b, 0.35 * np.exp(1j * phase)),
         (-w_b, 0.35 * np.exp(-1j * phase))]
mu3_formula = 0
for trio in product(waves, repeat=3):
    amplitude = trio[0][1] * trio[1][1] * trio[2][1]
    shifted = [w + 1j * eta for w, _ in trio]
    mu3_formula += amplitude * sum(orr_ward([dip] * 4, levels, shifted)) / 6
assert abs(mu3_time - mu3_formula) < 1e-5 * max(abs(mu3_time), 0.1)

# --- model well for one electron, q = x / length
quantum, cubic, quartic, photon = 4.0, 0.2, 0.2, 1.0
length = const.hbar / np.sqrt(const.m_e * quantum * const.e) * 1e10


def well(cub, quar, size=40):
    big = size + 10
    q = np.diag(np.sqrt(np.arange(1, big) / 2), 1)
    q = q + q.T
    h = np.diag(quantum * (np.arange(big) + 0.5))
    h = h + cub * q @ q @ q + quar * q @ q @ q @ q
    h, q = h[:size, :size], q[:size, :size]
    energy, vec = np.linalg.eigh(h)
    return h, -length * q, energy - energy[0], -length * vec.T @ q @ vec


h_an, mu_basis, gap_an, mu_an = well(cubic, quartic)
_, _, gap_ho, mu_ho = well(0.0, 0.0)
cases = {"static": (0.0, 0.0, 0.0), "refraction": (photon, -photon, photon),
         "third harmonic": (photon, photon, photon)}
parts_an = {n: orr_ward([mu_an] * 4, gap_an, w) for n, w in cases.items()}
parts_ho = {n: orr_ward([mu_ho] * 4, gap_ho, w) for n, w in cases.items()}
for name in cases:
    assert abs(sum(parts_ho[name])) < 1e-10 * parts_ho[name][0]
    few = sum(orr_ward([mu_an[:16, :16]] * 4, gap_an[:16], cases[name]))
    assert abs(few - sum(parts_an[name])) < 1e-6 * abs(few)
# harmonic well with an added permanent dipole, ground state kept in the sum
mu_shifted = mu_ho + 0.5 * np.eye(len(mu_ho))
terms = unrestricted_terms([mu_shifted] * 4, gap_ho, (0.3, 0.5, 0.9))
assert abs(terms.sum()) < 1e-10 * abs(terms).max()

# --- static gamma from energies in a finite field (full diagonalization)
unit_field = quantum / length
step = 0.06 * unit_field
k_st = np.arange(-5, 6)
e_st = [np.linalg.eigvalsh(h_an - k * step * mu_basis)[0] for k in k_st]
coef = np.linalg.solve(np.vander(k_st.astype(float), increasing=True), e_st)
gamma_field = -24 * coef[4] / step**4
gamma_static = sum(parts_an["static"])
assert abs(gamma_field - gamma_static) < 5e-4 * abs(gamma_static)

# --- refraction gamma from Floquet quasienergies in the field F cos(w t)
n_lev, n_har = 16, 4
harmonics = np.arange(-n_har, n_har + 1)
hop = np.eye(len(harmonics), k=1) + np.eye(len(harmonics), k=-1)
floquet0 = np.kron(np.diag(harmonics * photon), np.eye(n_lev)) \
    + np.kron(np.eye(len(harmonics)), np.diag(gap_an[:n_lev]))
drive = np.kron(hop, mu_an[:n_lev, :n_lev]) / 2
step_f = 0.04 * unit_field
k_fl = np.arange(6)
quasi = []
for k in k_fl:
    val, vec = np.linalg.eigh(floquet0 - k * step_f * drive)
    quasi.append(val[np.argmax(abs(vec[n_har * n_lev]))])
coef = np.linalg.solve(np.vander(k_fl.astype(float)**2, increasing=True), quasi)
gamma_floquet = -64 * coef[2] / step_f**4
gamma_refr = sum(parts_an["refraction"])
assert abs(gamma_floquet - gamma_refr) < 1e-3 * abs(gamma_refr)

# --- weak quartic term: gamma is first order in the anharmonicity
weak = 1e-4 * quantum
_, _, gap_w, mu_w = well(0.0, weak)
parts_weak = orr_ward([mu_w] * 4, gap_w, (0.0, 0.0, 0.0))
gamma_weak = sum(parts_weak)
first_order = -24 * weak * length**4 / quantum**4
assert abs(gamma_weak / first_order - 1) < 0.01

# --- printed results
U = "e A^4/V^3"
print(f"oscillator quantum {quantum:.1f} eV, photon energy {photon:.1f} eV")
print(f"cubic term {cubic:.1f} eV, quartic term {quartic:.1f} eV")
print(f"oscillator length {length:.4f} A")
print(f"harmonic: |mu_01| = {abs(mu_ho[0, 1]):.4f} e A")
print(f"anharmonic: first gap {gap_an[1]:.4f} eV, second {gap_an[2]:.4f} eV")
print(f"anharmonic: |mu_01| = {abs(mu_an[0, 1]):.4f} e A, "
      f"|mu_12| = {abs(mu_an[1, 2]):.4f} e A")
print(f"anharmonic: permanent dipole size {abs(mu_an[0, 0]):.4f} e A")
to_au = (1e-10 / const.value("Bohr radius"))**4 \
    * const.value("Hartree energy in eV")**3
for title, parts in (("harmonic", parts_ho), ("anharmonic", parts_an)):
    for name, (lad, ren) in parts.items():
        print(f"{title}, {name}: ladder {lad:.6f}, renorm. {ren:.6f} {U}")
        if title == "harmonic":
            print(f"   total/ladder below 1e-10: {abs(lad + ren) < 1e-10 * lad}")
        else:
            print(f"   gamma {lad + ren:.6f} {U} = {(lad + ren) * to_au:.1f} a.u.")
print(f"static gamma from finite-field energies {gamma_field:.6f} {U}")
print(f"refraction gamma from quasienergies {gamma_floquet:.6f} {U}")
print(f"weak quartic term {weak:.4f} eV: gamma {gamma_weak:.4e} {U}")
print(f"   first-order law {first_order:.4e} {U}, "
      f"ladder part {parts_weak[0]:.5f} {U}")
print(f"time-domain test: third-order dipole {mu3_time:.6f} (model units)")
print(f"   same from the formula {np.real(mu3_formula):.6f} (model units)")

print("refraction detuned by d: ground state in the middle, " + U)
largest = []
for d in (0.1, 0.01, 0.001):
    w = (photon, -photon + d, photon)
    sec = middle_ground_terms([mu_an] * 4, gap_an, w)
    ren = orr_ward([mu_an] * 4, gap_an, w)[1]
    assert abs(sec.sum() - ren) < 1e-8 * abs(ren)
    largest.append(abs(sec).max())
    print(f"   d = {d:.3f} eV: largest term {largest[-1]:.4f}, "
          f"sum {sec.sum():.6f}")
assert abs(largest[2] / largest[1] - 10) < 0.2

print("near-static photons d, 2d, 3d: all states, permanent dipole, " + U)
largest = []
for d in (0.01, 0.001):
    w = (d, 2 * d, 3 * d)
    terms = unrestricted_terms([mu_an] * 4, gap_an, w)
    assert abs(terms.sum() - sum(orr_ward([mu_an] * 4, gap_an, w))) < 1e-7
    largest.append(abs(terms).max())
    print(f"   d = {d:.3f} eV: largest term {largest[-1]:.4g}, "
          f"sum {terms.sum():.6f}")
assert largest[1] > 100 * largest[0]
print("OK")
```

Output:

```
oscillator quantum 4.0 eV, photon energy 1.0 eV
cubic term 0.2 eV, quartic term 0.2 eV
oscillator length 1.3802 A
harmonic: |mu_01| = 0.9760 e A
anharmonic: first gap 4.4528 eV, second 9.2969 eV
anharmonic: |mu_01| = 0.9241 e A, |mu_12| = 1.2523 e A
anharmonic: permanent dipole size 0.0713 e A
harmonic, static: ladder 0.340218, renorm. -0.340218 e A^4/V^3
   total/ladder below 1e-10: True
harmonic, refraction: ladder 0.421501, renorm. -0.421501 e A^4/V^3
   total/ladder below 1e-10: True
harmonic, third harmonic: ladder 0.829484, renorm. -0.829484 e A^4/V^3
   total/ladder below 1e-10: True
anharmonic, static: ladder 0.177715, renorm. -0.198332 e A^4/V^3
   gamma -0.020617 e A^4/V^3 = -5297.6 a.u.
anharmonic, refraction: ladder 0.210461, renorm. -0.235532 e A^4/V^3
   gamma -0.025071 e A^4/V^3 = -6441.9 a.u.
anharmonic, third harmonic: ladder 0.339841, renorm. -0.382456 e A^4/V^3
   gamma -0.042615 e A^4/V^3 = -10949.9 a.u.
static gamma from finite-field energies -0.020617 e A^4/V^3
refraction gamma from quasienergies -0.025071 e A^4/V^3
weak quartic term 0.0004 eV: gamma -1.3564e-04 e A^4/V^3
   first-order law -1.3609e-04 e A^4/V^3, ladder part 0.33957 e A^4/V^3
time-domain test: third-order dipole -2.545878 (model units)
   same from the formula -2.545878 (model units)
refraction detuned by d: ground state in the middle, e A^4/V^3
   d = 0.100 eV: largest term 0.6303, sum -0.235770
   d = 0.010 eV: largest term 6.1381, sum -0.235534
   d = 0.001 eV: largest term 61.2212, sum -0.235532
near-static photons d, 2d, 3d: all states, permanent dipole, e A^4/V^3
   d = 0.010 eV: largest term 8.066, sum -0.020622
   d = 0.001 eV: largest term 3591, sum -0.020617
OK
```
